## Drift in a random alloy: limits and scaling

### Premises and result

A Cu–Ni solid solution carries a uniform electric field with component $E$ along $x$. The atoms move by exchange with vacancies, the arrangement of the two species is random, and the exchange frequency depends on the species of the jumping atom. Composition, temperature, stress and vacancy concentration are uniform, so the force on an atom of species $i$ is $Z_i eE$. Here $e>0$, and the effective valence $Z_i$ includes the electron wind; it is negative where the force points against the field.

Let $N$ be the number of atoms per volume, $c_i$ the atomic fractions with $c_{Cu}+c_{Ni}=1$, $D_i^*$ the tracer diffusivities in the alloy, and $f_0$ the tracer correlation factor of a pure element on the same lattice. Manning's random-alloy relation gives the kinetic coefficients

$$L_{ij}=\frac{Nc_iD_i^*}{kT}\left[\delta_{ij}+\kappa\,\frac{c_jD_j^*}{\sum_k c_kD_k^*}\right],\qquad \kappa=\frac{1-f_0}{f_0}.$$

The flux relative to the lattice is $J_i=\sum_j L_{ij}Z_jeE$. Division by $Nc_i$ gives the drift velocity

$$v_i=\frac{D_i^*eE}{kT}\left[Z_i+\kappa\bar Z\right],\qquad \bar Z=\frac{\sum_k c_kD_k^*Z_k}{\sum_k c_kD_k^*}.$$

The first term is the direct force. The second is the vacancy-wind term, which couples each species to the forces on both. Each jump exchanges an atom with a vacancy, so $J_v=-\sum_i J_i$. With $1+\kappa=1/f_0$,

$$J_v=-\frac{NeE}{kT}\,\frac{\sum_k c_kD_k^*Z_k}{f_0}.$$

The Darken value follows from $\kappa=0$ at the same $D_i^*$. The vacancy flux is therefore $1/f_0$ times the Darken value.

### Dimensional analysis

The dimensional quantities are $v_i$, $D_{Cu}^*$, $D_{Ni}^*$, $eE$ and $kT$. They involve three independent dimensions (length, time, energy), so they form two groups: $v_ikT/(D_{Cu}^*eE)$ and $r=D_{Ni}^*/D_{Cu}^*$. The list contains no atomic length, so $E$ enters through the first group alone and $v_i\propto E$. The velocity scale is

$$v_0=\frac{D_{Cu}^*eE}{kT}.$$

At fixed diffusivities and valences the velocities vary as $E/T$. A temperature dependence of the diffusivities acts through $v_0$ and $r$.

Write $c=c_{Ni}$ and, for $Z_{Cu}\neq0$, $z=Z_{Ni}/Z_{Cu}$. The share of Ni in the diffusivity-weighted average is

$$w=\frac{cr}{1-c+cr},$$

so that $\bar Z=Z_{Cu}[1+w(z-1)]$. The scaled velocities $u_i=v_i/(v_0Z_{Cu})$ become

$$u_{Cu}=\frac1{f_0}+\kappa w(z-1),\qquad u_{Ni}=r\left[\frac{z}{f_0}-\kappa(1-w)(z-1)\right].$$

In the limits below one parameter varies while the others stay fixed, with $0<f_0<1$, $0<c<1$ and $r>0$ away from the limit points.

### Composition

For small $c$, $w=cr+O(c^2)$ and

$$u_{Cu}=\frac1{f_0}+\kappa r(z-1)c+\dots,\qquad u_{Ni}=r(z+\kappa)+\kappa r^2(z-1)c+\dots$$

A dilute Ni atom thus responds to $Z_{Ni}+\kappa Z_{Cu}$. For small $1-c$, $1-w=(1-c)/r+\dots$ and

$$u_{Cu}=1+\kappa z-\frac{\kappa(z-1)(1-c)}{r}+\dots,\qquad u_{Ni}=\frac{rz}{f_0}-\kappa(z-1)(1-c)+\dots$$

The errors of the two linear forms follow from the identities

$$cr=w\,[1+c(r-1)],\qquad \frac{1-c}{r}=(1-w)\left[1+(1-c)\left(\frac1r-1\right)\right].$$

The Cu-rich form requires $c|r-1|\ll1$, and the Ni-rich form requires $(1-c)|1/r-1|\ll1$. The crossover $w=1/2$ lies at $c_\times=1/(1+r)$.

The vacancy flux has another crossover. The mean atomic velocity $U=\sum_i c_iv_i=-J_v/N$ is

$$U=\frac{v_0Z_{Cu}}{f_0}\,(1-c+crz),$$

and its two contributions have equal magnitude at $c_v=1/(1+r|z|)$.

### Diffusivity ratio

For $r\to0$, $w=cr/(1-c)+O(r^2)$ gives

$$u_{Cu}=\frac1{f_0}+\frac{\kappa(z-1)c}{1-c}\,r+\dots,\qquad u_{Ni}=(z+\kappa)r+\frac{\kappa(z-1)c}{1-c}\,r^2+\dots$$

For $r\to\infty$, $1-w=(1-c)/(cr)+O(r^{-2})$ gives

$$u_{Cu}=1+\kappa z-\frac{\kappa(z-1)(1-c)}{cr}+\dots,\qquad u_{Ni}=\frac{z}{f_0}\,r-\frac{\kappa(z-1)(1-c)}{c}+\dots$$

The Cu velocity approaches a finite value however fast Ni becomes. The crossover $w=1/2$ lies at $r_\times=(1-c)/c$.

### Valence ratio and reversal

Both velocities are linear in $z$:

$$u_{Cu}=[1+\kappa(1-w)]+\kappa wz,\qquad u_{Ni}=r\left[\kappa(1-w)+(1+\kappa w)z\right].$$

For small $|z|$ the constant term leads and the term in $z$ is the correction; for large $|z|$ the roles are exchanged. At $z=0$ Ni still drifts, carried by the vacancy wind. The crossovers lie at the magnitudes of the zeros

$$z_{Ni}=-\frac{\kappa(1-w)}{1+\kappa w},\qquad z_{Cu}=-\frac{1+\kappa(1-w)}{\kappa w}.$$

The vacancy flux vanishes at $z_v=-(1-w)/w$. Subtraction gives

$$z_{Ni}-z_v=\frac{1-w}{w(1+\kappa w)}>0,\qquad z_v-z_{Cu}=\frac1{\kappa w}>0.$$

Hence $z_{Cu}<z_v<z_{Ni}<0$, and the two species drift in opposite directions for $z_{Cu}<z<z_{Ni}$. For $\kappa\to0$ this interval widens to all negative $z$, which is the Darken result.

### Correlation factor

With $\varepsilon=1-f_0\to0$, $\kappa=\varepsilon+\varepsilon^2+\dots$, and the leading correction to the Darken velocity is $\varepsilon\bar Z D_i^*eE/kT$. For the opposite limit, the velocity is rearranged as

$$v_i=\frac{D_i^*eE}{kT}\left[\frac{\bar Z}{f_0}+(Z_i-\bar Z)\right].$$

For $f_0\to0$ and $\bar Z\neq0$ the first term leads, both species respond to the same valence $\bar Z/f_0$, and $v_{Ni}/v_{Cu}\to r$. The direct and wind terms have equal magnitude at

$$f_i=\frac{|\bar Z|}{|\bar Z|+|Z_i|}.$$

### Numbers for a model Cu–Ni line

Take a line at 800 K with $E$ = 30 V/cm and $c$ = 0.3. The model has assumed parameters $D_{Cu}^*$ = 10⁻¹⁸ m²/s, $D_{Ni}^*$ = 2 × 10⁻¹⁹ m²/s, $Z_{Cu}$ = −5, $Z_{Ni}$ = −2 and $f_0$ = 0.78. The diffusivities and valences are held fixed when $c$ is varied.

The ratios are $r$ = 0.200 and $z$ = 0.400, and the velocity scale is $v_0$ = 4.35 × 10⁻⁵ nm/s. With $w$ = 0.0789 and $\bar Z$ = −4.76, the drift velocities are

- $v_{Cu}$ = −2.76 × 10⁻⁴ nm/s, which is 1.27 times its Darken value;
- $v_{Ni}$ = −2.91 × 10⁻⁵ nm/s, which is 1.67 times its Darken value.

Both species drift against the field, and the vacancies drift along it. The vacancy flux is 1.28 times its Darken value.

| $c$ | $w$ | $v_{Cu}/v_0$ | $v_{Ni}/v_0$ | $U/v_0$ |
|---|---|---|---|---|
| 0.05 | 0.0104 | −6.40 | −0.680 | −6.12 |
| 0.3 | 0.0789 | −6.34 | −0.669 | −4.64 |
| 0.95 | 0.792 | −5.74 | −0.548 | −0.808 |

In the first row the linear form $cr$ lies below $w$ by 4.0 %. In the last row $(1-c)/r$ exceeds $1-w$ by 20 %. The Ni-rich expansion therefore has the narrower range in this model.

The crossovers are as follows.

| Quantity | Condition | Value |
|---|---|---|
| $c_\times$ | equal shares in $\bar Z$ weights | 0.833 |
| $c_v$ | equal contributions to vacancy flux | 0.926 |
| $r_\times$ at $c$ = 0.3 | equal shares in $\bar Z$ weights | 2.33 |
| $f_{Cu}$ | direct and wind terms equal for Cu | 0.488 |
| $f_{Ni}$ | direct and wind terms equal for Ni | 0.704 |

The assumed $f_0$ exceeds both $f_{Cu}$ and $f_{Ni}$, so the direct term is the larger one for each species.

At $c$ = 0.3 the reversals lie at $z_{Ni}$ = −0.254, $z_v$ = −11.7 and $z_{Cu}$ = −56.6. With $Z_{Cu}$ held at its assumed value, Ni comes to rest at $Z_{Ni}$ = 1.27. For a positive $Z_{Ni}$ below this value, Ni moves against its own direct force.